# Kittel's square-root law for ferroelectric stripe domains and its limits: a program that tests the result

```python
"""
Result under test: the equilibrium width w of 180-degree stripe domains in a
ferroelectric film of thickness d between thick dielectrics is
    w = sqrt(pi^3 eps0 (eps_s + g) sigma d / (7 zeta(3) P^2)),  w << c d,
and it fails for very thin films and for nearby electrodes.
P: spontaneous polarization; sigma: wall energy per wall area;
eps_x, eps_z: in-plane and normal relative permittivity of the film;
eps_s: relative permittivity outside; g = sqrt(eps_x eps_z);
c = sqrt(eps_x/eps_z); t: spacer between the film and each ideal metal.
The tuple 'media' is (eps_x, eps_z, eps_s); 'strength' is P^2/eps0.
Energies are per unit film area.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import diags, kron
from scipy.sparse.linalg import spsolve
from scipy.special import zeta
from mpmath import catalan

PI = np.pi
ODD = np.arange(1, 40000, 2, dtype=float)
CATALAN = float(catalan)


def film_factors(media):
    eps_x, eps_z, _ = media
    return np.sqrt(eps_x * eps_z), np.sqrt(eps_x / eps_z)


def stray_energy(w, d, t, media, strength):
    """Fourier series; the slow tail is summed in closed form."""
    g, c = film_factors(media)
    eps_s = media[2]
    outside = eps_s / np.tanh(ODD * PI * t / w)
    inside = g / np.tanh(ODD * PI * c * d / (2 * w))
    limit = 1 / (eps_s + g)
    series = np.sum((1 / (outside + inside) - limit) / ODD**3)
    return 8 * strength * w / PI**3 * (series + limit * 7 * zeta(3) / 8)


def stray_slope(media, strength):
    g, _ = film_factors(media)
    return 7 * zeta(3) * strength / (PI**3 * (media[2] + g))


def kittel_width(d, media, strength, sigma):
    return np.sqrt(sigma * d / stray_slope(media, strength))


def best_width(d, t, media, strength, sigma, upper=None):
    """Numerical minimum of wall energy plus the full stray energy."""
    guess = kittel_width(d, media, strength, sigma)
    upper = 30 * guess if upper is None else upper

    def total(log_w):
        w = np.exp(log_w)
        return sigma * d / w + stray_energy(w, d, t, media, strength)

    found = minimize_scalar(total, bounds=(np.log(guess / 2), np.log(upper)),
                            method="bounded", options={"xatol": 1e-9})
    return np.exp(found.x)


def uniform_energy(d, t, media, strength):
    return strength * d / (2 * (media[1] + media[2] * d / (2 * t)))


def isolated_wall_gain(d, t, media, strength):
    """Stray energy gained per unit wall length by one isolated wall."""
    g, c = film_factors(media)
    eps_s = media[2]
    f_zero = 1 / (eps_s * d / t + 2 * media[1])

    def integrand(y):
        f = 1 / (y * (eps_s / np.tanh(y * t / d) + g / np.tanh(c * y / 2)))
        return (f_zero - f) / y**2

    start = 1e-3
    area = start * integrand(start)
    area += quad(integrand, start, 1.0, limit=200)[0]
    area += quad(integrand, 1.0, np.inf, limit=200)[0]
    return 4 * strength / PI * d**2 * area


def grid_solution(nx, half_film, spacer, media):
    """Finite differences for w = P = eps0 = 1 on a quarter of one stripe.
    The potential vanishes at the wall, the midplane and the metal."""
    eps_x, eps_z, eps_s = media
    h = 0.5 / nx
    top = half_film + spacer
    vertical = np.where(np.arange(top) < half_film, eps_z, eps_s)
    row = np.arange(1, top)
    lateral = np.where(row < half_film, eps_x, eps_s).astype(float)
    lateral[half_film - 1] = (eps_x + eps_s) / 2
    cell = np.ones(nx)
    cell[-1] = 0.5
    diagonal = 2 * np.ones(nx)
    diagonal[-1] = 1
    along_x = diags([-np.ones(nx - 1), diagonal, -np.ones(nx - 1)],
                    [-1, 0, 1])
    along_z = diags([-vertical[1:-1], vertical[:-1] + vertical[1:],
                     -vertical[1:-1]], [-1, 0, 1])
    matrix = kron(along_x, diags(lateral)) + kron(diags(cell), along_z)
    charge = np.zeros((nx, top - 1))
    charge[:, half_film - 1] = h * cell
    phi = spsolve(matrix.tocsc(), charge.ravel()).reshape(nx, top - 1)
    energy = 2 * np.sum(charge * phi)
    return h, phi, energy


# Electrostatics against the grid, with film and metal both close.
test_media = (3.0, 1.5, 2.0)
h, phi, grid_near = grid_solution(150, 60, 45, test_media)
series_near = stray_energy(1.0, 120 * h, 45 * h, test_media, 1.0)
assert abs(grid_near / series_near - 1) < 3e-3

# Thick film and spacer: closed coefficient, potential and surface fields.
h, phi, grid_far = grid_solution(60, 150, 180, test_media)
g_test, c_test = film_factors(test_media)
slope_test = stray_slope(test_media, 1.0)
assert abs(grid_far / slope_test - 1) < 4e-3
mid = phi[-1]
s = 149
peak_test = 4 * CATALAN / (PI**2 * (test_media[2] + g_test))
field_test = 1 / (test_media[2] + g_test)
grid_outer = (3 * mid[s] - 4 * mid[s + 1] + mid[s + 2]) / (2 * h)
grid_inner = -(3 * mid[s] - 4 * mid[s - 1] + mid[s - 2]) / (2 * h)
assert abs(mid[s] / peak_test - 1) < 4e-3
assert abs(grid_outer / field_test - 1) < 1e-2
assert abs(grid_inner / (-c_test * field_test) - 1) < 1e-2

# Very thin film: ln(w/d) rises linearly in 1/d with slope sigma/C.
thin = np.array([0.70, 0.55])
thin_w = np.array([best_width(d, np.inf, test_media, 1.0, 1.0, 1e4 * d)
                   for d in thin])
thin_slope = np.diff(np.log(thin_w / thin))[0] / np.diff(1 / thin)[0]
thin_law = PI * test_media[1]**2 / test_media[2]
assert thin_w[1] > thin_w[0]
assert abs(thin_slope / thin_law - 1) < 5e-3

# Worked example, rough PbTiO3 between SrTiO3 layers.
nm = 1e-9
P, sigma, d = 0.70, 0.130, 20 * nm
media = (120.0, 40.0, 300.0)
eps0 = const.epsilon_0
strength = P**2 / eps0
g, c = film_factors(media)
w_law = kittel_width(d, media, strength, sigma)
w_full = best_width(d, np.inf, media, strength, sigma)
assert abs(w_full / w_law - 1) < 1e-3
w_thick = best_width(10 * d, np.inf, media, strength, sigma)
exponent = np.log(w_thick / w_full) / np.log(10)
assert abs(exponent - 0.5) < 1e-3
wall_part = sigma * d / w_full
stray_part = stray_energy(w_full, d, np.inf, media, strength)
assert abs(wall_part / stray_part - 1) < 2e-3


def excess(thickness):
    full = best_width(thickness, np.inf, media, strength, sigma)
    return full / kittel_width(thickness, media, strength, sigma) - 1


d_five = brentq(lambda x: excess(x * nm) - 0.05, 0.05, 20) * nm
assert excess(d_five / 2) > 0.05 > excess(2 * d_five) > 0
log_length = sigma * PI * eps0 * media[1]**2 / (media[2] * P**2)

# Electrodes: isolated-wall criterion against scans of the full energy.
t_crit = brentq(lambda x: isolated_wall_gain(d, x * nm, media, strength)
                - sigma * d, 0.3, 30) * nm
wide = 300 * nm
gain_scan = wide * (uniform_energy(d, t_crit, media, strength)
                    - stray_energy(wide, d, t_crit, media, strength))
assert abs(gain_scan / (sigma * d) - 1) < 2e-3
scan = np.geomspace(1, 300, 300) * nm


def lowest_difference(t):
    uniform = uniform_energy(d, t, media, strength)
    return min(sigma * d / w + stray_energy(w, d, t, media, strength)
               - uniform for w in scan)


assert lowest_difference(0.97 * t_crit) > 0
assert lowest_difference(1.03 * t_crit) < 0

# Sizes of effects outside the model.
outer_field = P / (eps0 * (media[2] + g))
peak = 4 * CATALAN * P * w_law / (PI**2 * eps0 * (media[2] + g))
gap = 3.2
d_gap = d * (gap / (2 * peak))**2
response = (media[1] - 1) * c / (media[2] + g)
p = np.linspace(0, 1, 100001)
well_limit = np.max((p - p**3) / 2)
assert abs(well_limit - 1 / (3 * np.sqrt(3))) < 1e-8
low_media = (media[0], media[1], 100.0)
w_low = kittel_width(d, low_media, strength, sigma)
g_low, c_low = film_factors(low_media)
response_low = (media[1] - 1) * c_low / (low_media[2] + g_low)
well_depth = strength / (8 * (media[1] - 1))
uniform_density = strength / (2 * media[1])
metal_length, wall_thickness, cell_edge = 0.02 * nm, 0.5 * nm, 0.4 * nm
temperature = 300.0

print(f"grid/series stray energy, near metal: {grid_near/series_near:.5f}")
print(f"grid/closed stray energy, thick film: {grid_far/slope_test:.5f}")
print(f"grid/closed mid-stripe potential: {mid[s]/peak_test:.5f}")
print(f"grid/closed outer field: {grid_outer/field_test:.5f}")
print(f"grid/closed inner field: {-grid_inner/(c_test*field_test):.5f}")
print(f"thin-limit slope, minimized/derived: {thin_slope/thin_law:.5f}")
print(f"coefficient 7 zeta(3)/pi^3: {7*zeta(3)/PI**3:.5f}")
print(f"film thickness d: {d/nm:.1f} nm")
print(f"polarization P: {P*100:.1f} uC/cm2")
print(f"wall energy sigma: {sigma*1e3:.1f} mJ/m2")
print(f"eps_x, eps_z, eps_s: {media[0]:.0f}, {media[1]:.0f}, {media[2]:.0f}")
print(f"g: {g:.3f}; c: {c:.4f}")
print(f"stray coefficient A: {stray_slope(media, strength):.4e} J/m3")
print(f"length w^2/d: {w_law**2/d/nm:.3f} nm")
print(f"stripe width, square-root law: {w_law/nm:.3f} nm")
print(f"stripe width, full minimization: {w_full/nm:.3f} nm")
print(f"stripe period 2w: {2*w_law/nm:.3f} nm")
print(f"wall energy per film area: {wall_part*1e3:.2f} mJ/m2")
print(f"stray energy per film area: {stray_part*1e3:.2f} mJ/m2")
print(f"exponent between 20 and 200 nm: {exponent:.5f}")
for size in (1, 2, 5, 20, 100):
    full = best_width(size * nm, np.inf, media, strength, sigma)
    law = kittel_width(size * nm, media, strength, sigma)
    print(f"d = {size} nm: law {law/nm:.3f} nm, full {full/nm:.3f} nm")
print(f"thickness where law is 5 percent low: {d_five/nm:.3f} nm")
print(f"thin-limit length sigma/C: {log_length/nm:.4f} nm")
print(f"critical spacer at d = 20 nm: {t_crit/nm:.3f} nm")
for factor in (1.1, 1.5, 3.0):
    t = factor * t_crit
    width = best_width(d, t, media, strength, sigma)
    print(f"spacer {t/nm:.2f} nm: stripe width {width/nm:.3f} nm")
print(f"normal field in spacer at surface: {outer_field/1e8:.3f} MV/cm")
print(f"normal field in film at surface: {-c*outer_field/1e8:.3f} MV/cm")
print(f"mid-stripe surface potential: {peak:.3f} V")
print(f"potential swing between stripes: {2*peak:.3f} V")
print(f"band gap, rough input: {gap:.1f} eV")
print(f"thickness where swing reaches gap: {d_gap/nm:.1f} nm")
print(f"linear loss of P at surface, fraction: {response:.4f}")
print(f"quartic-well limit of that fraction: {well_limit:.4f}")
print(f"decay depth of field in film: {w_law/(PI*c)/nm:.3f} nm")
print(f"width if eps_s falls to {low_media[2]:.0f}: {w_low/nm:.3f} nm")
print(f"loss fraction if eps_s falls to 100: {response_low:.4f}")
print(f"uniform unscreened energy/well depth: "
      f"{uniform_density/well_depth:.3f}")
print(f"metal screening length, rough input: {metal_length/nm:.3f} nm")
print(f"its uniform-field equivalent spacer: {media[2]*metal_length/nm:.2f} nm")
print(f"wall thickness, rough input: {wall_thickness/nm:.2f} nm")
print(f"wall thickness/stripe width: {wall_thickness/w_law:.4f}")
print(f"cell edge, rough input: {cell_edge/nm:.2f} nm")
print(f"wall energy per cell face: {sigma*cell_edge**2/const.e:.4f} eV")
print(f"thermal energy at {temperature:.0f} K: "
      f"{const.k*temperature/const.e:.4f} eV")
print("every check passed")
```

Printed output:

```
grid/series stray energy, near metal: 0.99983
grid/closed stray energy, thick film: 0.99934
grid/closed mid-stripe potential: 0.99981
grid/closed outer field: 1.00008
grid/closed inner field: 0.99991
thin-limit slope, minimized/derived: 1.00001
coefficient 7 zeta(3)/pi^3: 0.27138
film thickness d: 20.0 nm
polarization P: 70.0 uC/cm2
wall energy sigma: 130.0 mJ/m2
eps_x, eps_z, eps_s: 120, 40, 300
g: 69.282; c: 1.7321
stray coefficient A: 4.0669e+07 J/m3
length w^2/d: 3.197 nm
stripe width, square-root law: 7.996 nm
stripe width, full minimization: 7.996 nm
stripe period 2w: 15.991 nm
wall energy per film area: 325.17 mJ/m2
stray energy per film area: 325.18 mJ/m2
exponent between 20 and 200 nm: 0.50000
d = 1 nm: law 1.788 nm, full 1.864 nm
d = 2 nm: law 2.528 nm, full 2.564 nm
d = 5 nm: law 3.998 nm, full 4.004 nm
d = 20 nm: law 7.996 nm, full 7.996 nm
d = 100 nm: law 17.879 nm, full 17.879 nm
thickness where law is 5 percent low: 0.890 nm
thin-limit length sigma/C: 0.0394 nm
critical spacer at d = 20 nm: 3.176 nm
spacer 3.49 nm: stripe width 15.059 nm
spacer 4.76 nm: stripe width 9.188 nm
spacer 9.53 nm: stripe width 8.026 nm
normal field in spacer at surface: 2.141 MV/cm
normal field in film at surface: -3.708 MV/cm
mid-stripe surface potential: 0.635 V
potential swing between stripes: 1.271 V
band gap, rough input: 3.2 eV
thickness where swing reaches gap: 126.8 nm
linear loss of P at surface, fraction: 0.1829
quartic-well limit of that fraction: 0.1925
decay depth of field in film: 1.469 nm
width if eps_s falls to 100: 5.414 nm
loss fraction if eps_s falls to 100: 0.3990
uniform unscreened energy/well depth: 3.900
metal screening length, rough input: 0.020 nm
its uniform-field equivalent spacer: 6.00 nm
wall thickness, rough input: 0.50 nm
wall thickness/stripe width: 0.0625
cell edge, rough input: 0.40 nm
wall energy per cell face: 0.1298 eV
thermal energy at 300 K: 0.0259 eV
every check passed
```
